# Voltage Probes on Helical Edges and the Limits of Time-Reversal Protection: test program

```python
# Result under test: a floating, spin-mixing voltage probe that absorbs each
# mover of one helical edge with probability p gives G = (e^2/h)(1 - p/2).
# Symbols: L, R = source and drain; P = probe; T[i, j] = transmission from
# terminal j to terminal i; g = spin-flip conductance inside the probe (e^2/h);
# Gamma = level broadening by the probe; v = edge velocity.
# Lattice energies are in hopping units; the worked example uses eV, nm and K.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(7)


def conductance(T):
    """Terminals 0 and 1 are biased, all others float; returns G and potentials."""
    off = np.array(T, dtype=float)
    np.fill_diagonal(off, 0.0)
    balance = np.diag(off.sum(axis=1)) - off
    floating = np.linalg.solve(balance[2:, 2:], -balance[2:, 0])
    mu = np.concatenate(([1.0, 0.0], floating))
    current = balance @ mu
    assert abs(current[0] + current[1]) < 1e-4
    return current[0], floating


# --- Random time-reversal-symmetric scattering matrices -------------------
worst_random = 0.0
for pairs in (1, 2, 3):
    for trial in range(20):
        size = 2 + 2 * pairs
        raw = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
        U = np.linalg.qr(raw)[0]
        J = np.kron(np.eye(size // 2), np.array([[0, 1], [-1, 0]]))
        prob = abs(U.T @ J @ U) ** 2
        groups = [[0], [1], list(range(2, size))]
        T = np.array([[prob[np.ix_(a, b)].sum() for b in groups] for a in groups])
        p_left, p_right = T[2, 0], T[2, 1]
        assert abs(p_left - p_right) < 1e-11
        G, mu_probe = conductance(T)
        assert abs(mu_probe[0] - 0.5) < 1e-9
        worst_random = max(worst_random, abs(G - (1 - p_left / 2)))
assert worst_random < 1e-10

# --- Lattice model of a two-dimensional topological insulator -------------
s0 = np.eye(2)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
A, B, M, energy = 1.6, 1.0, 1.6, 0.1
width, length = 16, 6


def helical_blocks(rashba):
    onsite = (M - 4 * B) * np.kron(s0, sz)
    hop_x = A / 2j * np.kron(sz, sx) + B * np.kron(s0, sz)
    hop_x = hop_x + rashba / 2j * np.kron(sy, s0)
    hop_y = A / 2j * np.kron(s0, sy) + B * np.kron(s0, sz)
    hop_y = hop_y - rashba / 2j * np.kron(sx, s0)
    return onsite, hop_x, hop_y


def surface_green(H0, V):
    """Surface Green function of a half-infinite lead by decimation."""
    z = (energy + 1e-7j) * np.eye(len(H0))
    edge, bulk, a, b = H0.copy(), H0.copy(), V.copy(), V.conj().T.copy()
    for _ in range(60):
        green = np.linalg.inv(z - bulk)
        agb, bga = a @ green @ b, b @ green @ a
        edge, bulk = edge + agb, bulk + agb + bga
        a, b = a @ green @ a, b @ green @ b
        if abs(a).max() + abs(b).max() < 1e-14:
            break
    else:
        raise RuntimeError("lead did not converge")
    return np.linalg.inv(z - edge)


def transmissions(blocks, probes, potential=None, field=None):
    """Transmission matrix; probes = diagonal broadenings of absorbing contacts."""
    onsite, hop_x, hop_y = blocks
    d = len(onsite)
    up = np.kron(np.eye(width, k=1), hop_y)
    H0 = np.kron(np.eye(width), onsite) + up + up.conj().T
    V = np.kron(np.eye(width), hop_x)
    Vd = V.conj().T
    H = np.kron(np.eye(length), H0) + np.kron(np.eye(length, k=1), V)
    H = H + np.kron(np.eye(length, k=-1), Vd)
    if potential is not None:
        H = H + np.kron(np.diag(potential.ravel()), np.eye(d))
    if field is not None:
        H = H + field
    n, total = width * d, width * d * length
    sigma_L = np.zeros((total, total), dtype=complex)
    sigma_R = np.zeros((total, total), dtype=complex)
    sigma_L[:n, :n] = Vd @ surface_green(H0, Vd) @ V
    sigma_R[-n:, -n:] = V @ surface_green(H0, V) @ Vd
    sigmas = [sigma_L, sigma_R] + [np.diag(-0.5j * q) for q in probes]
    green = np.linalg.inv(energy * np.eye(total) - H - sum(sigmas))
    gammas = [1j * (s - s.conj().T) for s in sigmas]
    T = np.zeros((len(sigmas), len(sigmas)))
    for j, gamma_j in enumerate(gammas):
        spread = green @ gamma_j @ green.conj().T
        for i, gamma_i in enumerate(gammas):
            if i != j:
                T[i, j] = np.sum(gamma_i * spread.T).real
    return T


# Disorder and spin-orbit mixing, both symmetric under time reversal.
mixed = helical_blocks(0.3)
disorder = rng.uniform(-0.25, 0.25, size=(length, width))
T_clean = transmissions(mixed, [], disorder)[1, 0]
assert abs(T_clean - 2) < 1e-5
patch = np.zeros((length, width))
patch[1:5, :3] = 0.8
T_lat = transmissions(mixed, [np.kron(patch.ravel(), np.ones(4))], disorder)
p_lat = T_lat[2, 0]
G_lat, mu_lat = conductance(T_lat)
assert 0.1 < p_lat < 1
assert abs(T_lat[2, 1] - p_lat) < 1e-5
assert abs(T_lat[1, 0] - (2 - p_lat)) < 1e-5
assert abs(G_lat - (2 - p_lat / 2)) < 1e-5
assert abs(mu_lat[0] - 0.5) < 1e-5

# This magnetic perturbation breaks time reversal and causes backscattering here.
magnet = np.zeros((length, width))
magnet[:, :4] = 0.6
field = np.kron(np.diag(magnet.ravel()), np.kron(sx, s0))
T_magnetic = transmissions(mixed, [], disorder, field)[1, 0]
assert T_magnetic < 1.9

# Probe with separately floating spin populations, without spin-orbit mixing.
half = np.zeros((length, width))
half[:, :width // 2] = 0.1
spin_up = np.kron(half.ravel(), [1.0, 1.0, 0.0, 0.0])
spin_down = np.kron(half.ravel(), [0.0, 0.0, 1.0, 1.0])
T_spin = transmissions(helical_blocks(0.0), [spin_up, spin_down])
p_spin = T_spin[2:, 0].sum()
G_preserved = conductance(T_spin)[0]
assert abs(G_preserved - 2) < 1e-5
for g in (0.05, 0.3, 4.0, 1e5):
    T_flip = T_spin.copy()
    T_flip[2, 3] += g
    T_flip[3, 2] += g
    G_flip = conductance(T_flip)[0]
    assert abs(G_flip - (2 - p_spin * g / (p_spin + 2 * g))) < 1e-5
assert abs(G_flip - (2 - p_spin / 2)) < 2e-5

# Absorption under a uniform contact; the lattice edge has E = A sin k.
v_lat = np.sqrt(A ** 2 - energy ** 2)
p_law = 1 - np.exp(-0.1 * length / v_lat)
assert abs(p_spin / p_law - 1) < 0.01

# One spin block alone is a chiral (one-way) edge system.
chiral = ((M - 4 * B) * sz, A / 2j * sx + B * sz, A / 2j * sy + B * sz)
T_chiral = transmissions(chiral, [np.kron(half.ravel(), np.ones(2))])
p_chiral = max(T_chiral[2, 0], T_chiral[2, 1])
G_chiral = conductance(T_chiral)[0]
assert p_chiral > 0.1 and abs(G_chiral - 1) < 1e-5


# --- Several independent probes on one edge -------------------------------
def ladder_conductance(absorption):
    """Balance of all currents, with every direct flight counted explicitly."""
    chain = np.concatenate(([1.0], absorption, [1.0]))
    count = len(chain)
    order = [0] + list(range(2, count)) + [1]
    T = np.zeros((count, count))
    for i in range(count):
        for j in range(i + 1, count):
            flight = chain[i] * chain[j] * np.prod(1 - chain[i + 1:j])
            T[order[i], order[j]] = T[order[j], order[i]] = flight
    return conductance(T)[0]


for absorption in ([0.4], [0.2, 0.9, 0.5], [1.0, 1.0], [0.02] * 30):
    a = np.array(absorption)
    assert abs(1 / ladder_conductance(a) - 1 - np.sum(a / (2 - a))) < 1e-10

# --- Energy-dependent absorption at finite temperature (kT = 1) -----------
E = np.linspace(-45, 45, 18001)
dE = E[1] - E[0]
p_E = 0.2 + 0.5 / (1 + ((E - 0.7) / 1.3) ** 2)


def thermal_probe(bias):
    f_L, f_R = expit(bias / 2 - E), expit(-bias / 2 - E)

    def inflow(mu):
        return np.sum(p_E * (f_L + f_R - 2 * expit(mu - E))) * dE

    mu_P = brentq(inflow, -1, 1, xtol=1e-15)
    f_P = expit(mu_P - E)
    current = np.sum((1 - p_E) * f_L + p_E * f_P - f_R) * dE
    heat = np.sum(E * p_E * (f_L + f_R - 2 * f_P)) * dE
    return current / bias, heat


G_thermal, heat_1 = thermal_probe(0.02)
heat_2 = thermal_probe(0.04)[1]
G_average = np.sum(expit(E) * expit(-E) * (1 - p_E / 2)) * dE
assert abs(G_thermal - G_average) < 1e-3
assert abs(heat_2 / heat_1 - 4) < 0.05

# --- Worked example: round values in the rough regime of HgTe wells -------
hv = 0.35                 # hbar times edge velocity, eV nm
half_gap = 0.01           # eV
broadening = 0.001        # eV
contact = 200.0           # nm
edge_length = 1000.0      # nm
strip_width = 1000.0      # nm
backscatter = 5000.0      # nm, rough length for ordinary edge scattering
temperature = 1.0         # K
bias = 1e-4               # V
metal_states = 1e7        # probe states per eV and spin, rough
flip_time = 1e-11         # s, rough spin-flip time in the probe metal

quantum = const.e ** 2 / const.h
kT = const.k * temperature / const.e
exponent = broadening * contact / hv
p = 1 - np.exp(-exponent)
G = 1 - p / 2
depth = hv / half_gap
g_metal = const.h / const.e * metal_states / flip_time
G_scattered = 1 / (1 / G + edge_length / backscatter)
G_edge_only = 1 / (1 + edge_length / backscatter)
effects = {
    "edge backscattering": G - G_scattered,
    "assumed allowance for gap effect on p": 0.5 * (1 - p) * exponent * broadening / (2 * half_gap),
    "thermal smearing": np.pi ** 2 / 6 * (kT / half_gap) ** 2,
    "incomplete spin mixing": 1 - p * g_metal / (p + 2 * g_metal) - G,
    "bulk activation": np.exp(-half_gap / kT),
    "opposite-edge overlap": np.exp(-strip_width / depth),
}
assert max(effects, key=effects.get) == "edge backscattering"

print("LATTICE TESTS (G in e^2/h, two edges unless stated)")
print(f"no probe, disorder and spin-orbit: G = {T_clean:.5f}")
print(f"magnetic perturbation, no probe: G = {T_magnetic:.4f}")
print(f"probe on one edge: p = {p_lat:.5f}")
print(f"direct transmission L to R = {T_lat[1, 0]:.5f}")
print(f"with floating probe: G = {G_lat:.5f}")
print(f"formula 2 - p/2 = {2 - p_lat / 2:.5f}")
print(f"spin-preserving probe: p = {p_spin:.5f}, G = {G_preserved:.5f}")
print(f"absorption law for that contact: p = {p_law:.5f}")
print(f"chiral strip: p = {p_chiral:.5f}, G = {G_chiral:.5f}")
print(f"thermal test (one edge, no lattice): G = {G_thermal:.5f}, average = {G_average:.5f}")
print(f"probe heat ratio on doubling bias = {heat_2 / heat_1:.3f}")
print("WORKED EXAMPLE (one edge)")
print(f"hbar v = {hv:.2f} eV nm; half gap = {half_gap:.3f} eV")
print(f"Gamma = {broadening:.4f} eV; contact = {contact:.0f} nm")
print(f"temperature = {temperature:.1f} K; kT = {kT:.3e} eV")
print(f"Gamma l/(hbar v) = {exponent:.4f}")
print(f"absorption p = {p:.4f}; returned fraction p/2 = {p / 2:.4f}")
print(f"G = {G:.4f} e^2/h = {G * quantum * 1e6:.2f} microsiemens")
print(f"resistance = {1e-3 / (G * quantum):.2f} kohm")
print(f"unprobed resistance = {1e-3 / quantum:.2f} kohm")
print(f"bias = {bias:.1e} V; current = {G * quantum * bias * 1e9:.3f} nA")
print(f"unprobed current = {quantum * bias * 1e9:.3f} nA")
print(f"probe potential above drain = {bias / 2:.1e} V")
print(f"full-absorption limit p = 1: G = {ladder_conductance([1.0]):.3f} e^2/h")
print("NEGLECTED EFFECTS (rough scale of change in G, e^2/h)")
print(f"edge length = {edge_length:.0f} nm; width = {strip_width:.0f} nm")
print(f"rough backscattering length = {backscatter:.0f} nm")
print(f"edge-state depth = {depth:.1f} nm")
print(f"rough probe states = {metal_states:.0e} per eV and spin")
print(f"rough spin-flip time = {flip_time:.0e} s")
print(f"spin-flip conductance g = {g_metal:.0f} e^2/h")
for name, size in effects.items():
    print(f"{name}: {size:.2e}")
print(f"G with probe and backscattering = {G_scattered:.4f} e^2/h")
print(f"G with backscattering only = {G_edge_only:.4f} e^2/h")
print("ALL CHECKS PASSED")
```

Output:

```
LATTICE TESTS (G in e^2/h, two edges unless stated)
no probe, disorder and spin-orbit: G = 2.00000
magnetic perturbation, no probe: G = 1.0487
probe on one edge: p = 0.85874
direct transmission L to R = 1.14126
with floating probe: G = 1.57063
formula 2 - p/2 = 1.57063
spin-preserving probe: p = 0.31319, G = 2.00000
absorption law for that contact: p = 0.31322
chiral strip: p = 0.31319, G = 1.00000
thermal test (one edge, no lattice): G = 0.76336, average = 0.76336
probe heat ratio on doubling bias = 4.000
WORKED EXAMPLE (one edge)
hbar v = 0.35 eV nm; half gap = 0.010 eV
Gamma = 0.0010 eV; contact = 200 nm
temperature = 1.0 K; kT = 8.617e-05 eV
Gamma l/(hbar v) = 0.5714
absorption p = 0.4353; returned fraction p/2 = 0.2176
G = 0.7824 e^2/h = 30.31 microsiemens
resistance = 32.99 kohm
unprobed resistance = 25.81 kohm
bias = 1.0e-04 V; current = 3.031 nA
unprobed current = 3.874 nA
probe potential above drain = 5.0e-05 V
full-absorption limit p = 1: G = 0.500 e^2/h
NEGLECTED EFFECTS (rough scale of change in G, e^2/h)
edge length = 1000 nm; width = 1000 nm
rough backscattering length = 5000 nm
edge-state depth = 35.0 nm
rough probe states = 1e+07 per eV and spin
rough spin-flip time = 1e-11 s
spin-flip conductance g = 4136 e^2/h
edge backscattering: 1.06e-01
assumed allowance for gap effect on p: 8.07e-03
thermal smearing: 1.22e-04
incomplete spin mixing: 1.15e-05
bulk activation: 4.00e-51
opposite-edge overlap: 3.90e-13
G with probe and backscattering = 0.6765 e^2/h
G with backscattering only = 0.8333 e^2/h
ALL CHECKS PASSED
```
